On "the frequencies depend on the volume alone"

The crystal is cubic, under hydrostatic pressure, and symmetry fixes the fractional coordinates of its atoms, as in zinc blende. The volume V then fixes the whole static structure. The quasi-harmonic premise is that the vibrations are independent oscillators with frequencies ω_i(V) > 0, differentiable in V and independent of T at fixed V. The three uniform translations are left out. A mode i keeps its label when V changes: the same branch and the same wavevector in units of the reciprocal lattice vectors. Its mode gamma is

γ_i = −d ln ω_i / d ln V.

On "the thermal part of the free energy"

With k the Boltzmann constant and Φ(V) the static lattice energy, the free energy of independent oscillators is

F(V,T) = Φ + Σ ħω_i/2 + Σ kT ln[1 − exp(−ħω_i/kT)].

The first two terms do not depend on T at fixed V. They form the cold part. The convention here is that "thermal" means the last sum alone, so zero-point energy and zero-point pressure are excluded from E_th and P_th. With x_i = ħω_i/kT, the thermal energy and heat capacity of one mode are

E_i = kT e(x_i), e(x) = x/(exp x − 1),
C_i = (∂E_i/∂T)_V = k c(x_i), c(x) = (x/2)²/sinh²(x/2).

The sums are E_th = Σ E_i and C_V = Σ C_i.

On "differentiate with respect to volume"

The derivative is taken at constant T, so V enters the last sum through ω_i alone. For one mode,

∂/∂ω {kT ln[1 − exp(−ħω/kT)]} = ħ/[exp(ħω/kT) − 1] = E_i/ω_i.

The definition of γ_i gives dω_i/dV = −γ_i ω_i/V. Hence

P_th = −Σ (E_i/ω_i)(dω_i/dV) = (1/V) Σ γ_i E_i.

Division by E_th/V gives the first of the two gammas, weighted by energy:

γ_E ≡ P_th V/E_th = Σ γ_i E_i / Σ E_i.

On "the thermodynamic gamma"

The second gamma is defined by γ_th = α K_T V/C_V, with α = (1/V)(∂V/∂T)_P and K_T = −V(∂P/∂V)_T. The cyclic rule for partial derivatives gives

(∂P/∂T)_V = −(∂P/∂V)_T (∂V/∂T)_P = α K_T,

so γ_th = V(∂P/∂T)_V/C_V. The cold pressure drops out of this derivative. At fixed V the γ_i are constants, and the derivative of P_th acts on the E_i alone:

(∂P/∂T)_V = (1/V) Σ γ_i C_i, so γ_th = Σ γ_i C_i / Σ C_i.

On "zero-point terms do not matter"

They do not matter for γ_th, because they vanish on differentiation with respect to T. They do matter for γ_E. If they were counted in both pressure and energy, each weight E_i would become E_i + ħω_i/2, and for T → 0 the ratio would tend to Σ γ_i ω_i / Σ ω_i.

On "the two gammas differ"

Write γ_E E_th = Σ γ_i E_i and differentiate at fixed V:

(∂γ_E/∂T)_V E_th + γ_E C_V = Σ γ_i C_i = γ_th C_V.

Therefore

γ_th − γ_E = (E_th/C_V)(∂γ_E/∂T)_V.

Since E_th and C_V are positive, γ_th lies above γ_E where γ_E rises with temperature, and below it where γ_E falls.

The same relation can be integrated. Every E_i vanishes at T = 0, so at fixed V

γ_E(T) E_th(T) = ∫₀ᵀ γ_th(T′) C_V(T′) dT′.

Thus γ_E is the average of γ_th over all temperatures from zero to T, weighted by the heat capacity. It remembers the colder range, while γ_th describes the next small step of heating.

The weights show which modes cause the difference. Their ratio is c(x)/e(x) = x/[1 − exp(−x)], which increases with x. Relative to the energy weights, the heat-capacity weights favour the modes of higher frequency.

On "they agree if all γ_i are equal"

Equality of all γ_i is sufficient, since a common factor leaves both averages. The necessary condition is weaker. Take a finite number of modes and suppose γ_th = γ_E at all T > 0. The difference formula makes γ_E a constant g, so

Σ (γ_i − g) E_i(T) = 0 at all T > 0.

Collect modes of the same frequency. Let ω_1 < ω_2 < … be the distinct frequencies, and A_j the sum of γ_i − g over the modes at ω_j. Then Σ_j A_j e(ħω_j/kT) = 0. Divide by e(ħω_1/kT) and let T → 0. For j > 1 the ratio of the e functions tends to zero, as exp[−ħ(ω_j − ω_1)/kT], which leaves A_1 = 0. Remove this term and repeat with ω_2, and so on. All A_j vanish.

The two gammas therefore coincide at all T if and only if the mean γ of the modes at each frequency is the same number g for every frequency. If no two modes share a frequency, this means that all γ_i are equal. If modes do share one, their γ_i may differ as long as their mean is g.

On "the high-temperature limit"

For small x,

e(x) = 1 − x/2 + x²/12 + …, c(x) = 1 − x²/12 + ….

All weights become equal for T → ∞, and both gammas tend to the plain mean ⟨γ⟩ over the modes. They approach it differently. Inserting the expansions in the two ratios gives, to leading order,

γ_E − ⟨γ⟩ = −(ħ/2kT)(⟨γω⟩ − ⟨γ⟩⟨ω⟩),
γ_th − ⟨γ⟩ = −(1/12)(ħ/kT)²(⟨γω²⟩ − ⟨γ⟩⟨ω²⟩).

The term of order 1/T in γ_E comes from the −x/2 in e(x), which is the excluded zero-point energy with its sign reversed.

On "the low-temperature limit"

The order of limits matters. In a finite crystal the lowest frequency wins for T → 0, by the argument used above for A_1. The acoustic average follows if the crystal is made infinite first, so that sums over wavevectors become V/(2π)³ ∫d³q.

The premises are these. Optical frequencies stay above some ω_0 > 0. Each acoustic branch s satisfies ω ≥ bq with some b > 0, and for q → 0 in the direction n it has ω/q → v_s(n) and γ → γ_s(n). All mode gammas are bounded.

Substitute q = (kT/ħ)p. The acoustic part of Σ γ_i E_i becomes

V (kT)⁴/(2πħ)³ Σ_s ∫ d³p γ e(ħω/kT).

At fixed p the argument ħω/kT tends to v_s p. Because e(x) decreases with x, the integrand is bounded in size by a constant times e(bp), which is integrable over all p. The limit may therefore be taken inside the integral. The radial part is

∫₀^∞ p² e(v_s p) dp = v_s⁻³ ∫₀^∞ x³/(exp x − 1) dx = (π⁴/15) v_s⁻³.

With c in place of e the same steps give (4π⁴/15) v_s⁻³. The optical modes contribute terms that vanish as exp(−ħω_0/kT), apart from powers of T, and drop out. The numerical factors cancel in each ratio, and both gammas tend to

γ_0 = Σ_s ∫dΩ γ_s v_s⁻³ / Σ_s ∫dΩ v_s⁻³.

Here γ_s is the gamma of a mode, not of a velocity. At a fixed label q scales as V^(−1/3) and its direction stays, so ω = v_s q gives γ_s = 1/3 − d ln v_s/d ln V.

On "the difference is a detail": zinc-blende ZnSe at 60 K

The model has six modes per primitive cell: one longitudinal acoustic (LA), two transverse acoustic (TA), two transverse optical (TO) and one longitudinal optical (LO). The compiled inputs are a = 5.6676 Å (Albrecht 1997), C11 = 85.9 GPa, C12 = 50.6 GPa and C44 = 40.6 GPa (Oses 2018), and optical wavenumbers of 213 cm⁻¹ for TO and 252 cm⁻¹ for LO (Talwar 2016). The model uses them unchanged at 60 K. The atomic masses are 65.38 amu for Zn and 78.97 amu for Se. The mode gammas are assumed, one for each kind of mode: −0.5 for TA, 1.0 for LA, 1.5 for TO and 1.0 for LO.

The acoustic branches are treated as isotropic, with Voigt moduli K = (C11 + 2C12)/3 and G = (C11 − C12 + 3C44)/5. The density is ρ = 4(m_Zn + m_Se)/a³. From ρv_L² = K + 4G/3 and ρv_T² = G follow v_L = 4.45 km/s and v_T = 2.44 km/s.

Each acoustic branch has ω = vq up to a Debye radius q_D. One mode per cell, with n = 4/a³ cells per volume, requires q_D = (6π²n)^(1/3). With s = q/q_D and y = ħvq_D/kT, the mean weights of a branch are 3∫₀¹ s² e(ys) ds and 3∫₀¹ s² c(ys) ds. Each optical mode has the single frequency given, so its weights are e(x) and c(x). The mean weights per mode are:

TA: energy 0.238, heat capacity 0.598
LA: energy 0.0721, heat capacity 0.250
TO: energy 0.0311, heat capacity 0.160
LO: energy 0.0144, heat capacity 0.0871

Multiplying by the number of modes and by the assumed gammas gives

γ_th = 0.118, γ_E = −0.0931.

The signs are opposite. The TA modes, which carry the negative gamma, have the smallest ratio of heat-capacity weight to energy weight of the four kinds, so they count for less in γ_th than in γ_E.

In terms of pressure, the model has P_th = γ_E E_th/V = −1.06 MPa, while (∂P/∂T)_V = γ_th C_V/V = 0.0663 MPa/K. The thermal pressure is negative, yet further heating at fixed volume raises it. With K_T > 0 the expansion coefficient α is positive at this temperature. By the integral relation, γ_th must have been negative somewhere below 60 K.

The limits of the same model are γ_0 = −0.385 for T → 0, from the v⁻³ weights of the acoustic branches, and ⟨γ⟩ = 0.667 for T → ∞, from six equal weights. Both gammas share these two end points. At 60 K, putting γ_th in place of γ_E in P_th = γE_th/V would give the model's thermal pressure the wrong sign.